# Dopant profile and uniform growth rate in Czochralski growth with evaporation: a numerical check

```python
"""Dopant profile of a Czochralski crystal grown from an evaporating melt.
Result under test: w_S = k*w_0*(1-f)**(k+g-1),
g = rho_L*h*A_f/(rho_S*A_c*v), uniform at v* = rho_L*h*A_f/(rho_S*A_c*(1-k)).
w: dopant per host mass; k: solid/melt ratio of w; f: frozen mass fraction;
h: evaporation coefficient; A_f, A_c: free-melt and crystal areas;
v: crystal growth rate; rho_L, rho_S: melt and solid densities.
Internal units are cm, g and s unless a name says otherwise; the atomic mass
and flux in the silicon vapour estimate are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

# Rough typical inputs for antimony in silicon under reduced-pressure argon
rho_l, rho_s = 2.56, 2.30
mass0 = 60000.0
d_crucible, d_crystal = 45.0, 20.0
k_sb, h_sb = 0.023, 2.0e-4
f_end = 0.75
target = 1.0e18
molar_si, molar_sb = 28.085, 121.76
diff_melt, layer = 1.5e-4, 0.02
idle_hours = 2.0
p_si_pa, temp_k = 0.05, 1687.0
dish_radius = 45.0

a_crucible = np.pi * d_crucible**2 / 4
a_crystal = np.pi * d_crystal**2 / 4
a_free = a_crucible - a_crystal
volume0 = mass0 / rho_l
to_mm_min = 600.0


def loss_number(v, h=h_sb):
    return rho_l * h * a_free / (rho_s * a_crystal * v)


def uniform_rate(k, h=h_sb):
    return rho_l * h * a_free / (rho_s * a_crystal * (1 - k))


def profile(f, v, k=k_sb, h=h_sb):
    return (1 - f)**(k + loss_number(v, h) - 1)


def constant_area(volume):
    return a_free


def grow(v, k, h, fractions, free_area=constant_area):
    """Integrate inventories in time: host, melt dopant, crystal, gas."""
    freezing = rho_s * a_crystal * v
    times = np.asarray(fractions) * mass0 / freezing

    def rates(t, y):
        host, dopant = y[0] * mass0, y[1]
        into_crystal = freezing * k * dopant / host
        volume = host / rho_l
        into_gas = h * free_area(volume) * dopant / volume
        return [-freezing / mass0, -into_crystal - into_gas,
                into_crystal, into_gas]

    sol = solve_ivp(rates, (0, times[-1]), [1, 1, 0, 0], t_eval=times,
                    method="DOP853", rtol=1e-10, atol=1e-12,
                    max_step=times[-1] / 100)
    assert sol.success
    return sol.t, sol.y


v_star = uniform_rate(k_sb)
stations = np.array([0.0, 0.25, 0.5, f_end])

# Profile and dopant budget against time integration
for v, k in [(v_star, k_sb), (0.5 * v_star, 0.35), (3 * v_star, k_sb),
             (v_star, 1.5), (2 * v_star, 0.8)]:
    _, y = grow(v, k, h_sb, stations)
    assert np.allclose(y[1] / y[0], profile(stations, v, k), rtol=1e-7)
    g = loss_number(v)
    gone = 1 - (1 - stations)**(k + g)
    assert np.allclose(y[2], k / (k + g) * gone, atol=1e-8)
    assert np.allclose(y[3], g / (k + g) * gone, atol=1e-8)

# Ordinary Scheil limit
_, y = grow(v_star, k_sb, 0.0, stations)
assert np.allclose(y[1] / y[0], (1 - stations)**(k_sb - 1), rtol=1e-7)


def simulated_tail(v, k, h=h_sb):
    _, y = grow(v, k, h, [0.0, f_end])
    return y[1, -1] / y[0, -1]


# Uniform rate found from simulated crystals, without using its formula
for k in (k_sb, 0.35):
    root = brentq(lambda v: simulated_tail(v, k) - 1, 2e-4, 5e-3,
                  xtol=1e-11)
    assert abs(root / uniform_rate(k) - 1) < 1e-6
assert simulated_tail(1.1 * v_star, k_sb) > 1
assert simulated_tail(0.9 * v_star, k_sb) < 1
for v in (1e-4, 1e-3, 1e-2):
    assert simulated_tail(v, 1.5) < 1

# Pull speed from the motion of the seed above a sinking melt surface
times, y = grow(v_star, k_sb, h_sb, stations)
seed_height = y[0] * volume0 / a_crucible + v_star * times
pull_factor = 1 - rho_s * a_crystal / (rho_l * a_crucible)
v_pull = v_star * pull_factor
assert np.allclose(np.diff(seed_height) / np.diff(times), v_pull, rtol=1e-7)


# Diffusion layer at the growing interface
def k_effective(v):
    peclet = v * rho_s / rho_l * layer / diff_melt
    return k_sb / (k_sb + (1 - k_sb) * np.exp(-peclet))


def k_from_profile(v):
    speed = v * rho_s / rho_l
    slope = -speed * (1 - k_sb) / diff_melt
    sol = solve_ivp(lambda x, c: [c[1], -speed / diff_melt * c[1]],
                    (0, layer), [1, slope], method="DOP853",
                    rtol=1e-11, atol=1e-13)
    assert sol.success
    return k_sb / sol.y[0, -1]


need = rho_l * h_sb * a_free / (rho_s * a_crystal)


def imbalance(v):
    return (1 - k_effective(v)) * v - need


peak = minimize_scalar(lambda v: -imbalance(v), bounds=(1e-4, 0.05),
                       method="bounded").x
assert imbalance(peak) > 0
v_layer = brentq(imbalance, 1e-5, peak, xtol=1e-13)
v_upper = brentq(imbalance, peak, 0.3, xtol=1e-13)
for v in (v_layer, v_upper):
    k_profile = k_from_profile(v)
    assert abs(k_profile / k_effective(v) - 1) < 1e-6
    assert abs(simulated_tail(v, k_profile) - 1) < 1e-5

# Melt-side film below the evaporating surface
surface = brentq(lambda c: h_sb * c - diff_melt * (1 - c) / layer, 0, 1,
                 xtol=1e-14)
h_film = 1 / (1 / h_sb + layer / diff_melt)
assert abs(h_sb * surface / h_film - 1) < 1e-9

# Dished crucible bottom: a spherical cap below the cylindrical wall
cap_height = dish_radius - np.sqrt(dish_radius**2 - d_crucible**2 / 4)


def cap_volume(z):
    return np.pi * z**2 * (3 * dish_radius - z) / 3


def cap_surface(z):
    return np.pi * (2 * dish_radius * z - z**2)


assert abs(quad(cap_surface, 0, cap_height)[0] / cap_volume(cap_height)
           - 1) < 1e-10
f_dish = 1 - cap_volume(cap_height) / volume0
assert f_dish > f_end


def dished_area(volume):
    if volume >= cap_volume(cap_height):
        return a_free
    z = brentq(lambda q: cap_volume(q) - volume, 0, cap_height)
    return cap_surface(z) - a_crystal


f_late = 0.90
_, y = grow(v_star, k_sb, h_sb, [0.0, f_late], dished_area)
dish_ratio = y[1, -1] / y[0, -1]


def local_exponent(m):
    g = rho_l * h_sb * dished_area(m * volume0) / (rho_s * a_crystal * v_star)
    return (k_sb - 1 + g) / m


log_ratio = -quad(local_exponent, 1 - f_late, 1 - f_dish)[0]
log_ratio -= quad(local_exponent, 1 - f_dish, 1)[0]
assert abs(dish_ratio / np.exp(log_ratio) - 1) < 1e-5

# Loss before the crystal body starts, with the whole melt surface open
idle_s = idle_hours * const.hour
idle_left = np.exp(-h_sb * a_crucible * idle_s / volume0)
idle = solve_ivp(lambda t, n: -h_sb * a_crucible * n / volume0,
                 (0, idle_s), [1.0], rtol=1e-10, atol=1e-12)
assert abs(idle.y[0, -1] / idle_left - 1) < 1e-7

# Vacuum estimate of atomic silicon evaporation relative to freezing
atom_mass = molar_si * 1e-3 / const.N_A
si_flux = p_si_pa * np.sqrt(atom_mass / (2 * np.pi * const.k * temp_k))
freeze_kg_s = rho_s * a_crystal * v_star * 1e-3
si_share = si_flux * a_free * 1e-4 / freeze_kg_s
assert si_share < 0.05

# Antimony charge for the chosen seed-end concentration, perfect mixing
atom_density = rho_s * const.N_A / molar_si
melt_ratio = target / atom_density / k_sb
sb_charge = melt_ratio * mass0 / molar_si * molar_sb
_, y = grow(v_star, k_sb, h_sb, stations)
sb_melt, sb_crystal, sb_gas = sb_charge * y[1:, -1]
assert abs((sb_melt + sb_crystal + sb_gas) / sb_charge - 1) < 1e-8
assert abs(sb_gas / sb_charge - (1 - k_sb) * f_end) < 1e-8
length = f_end * mass0 / (rho_s * a_crystal)

print(f"Melt charge: {mass0/1000:.0f} kg")
print(f"Crucible and crystal diameters: {d_crucible:.0f}, {d_crystal:.0f} cm")
print(f"Melt and solid densities: {rho_l:.2f}, {rho_s:.2f} g/cm3")
print(f"Segregation coefficient k: {k_sb:.3f}")
print(f"Evaporation coefficient h: {h_sb:.1e} cm/s")
print(f"Crystal area: {a_crystal:.1f} cm2")
print(f"Free melt area: {a_free:.1f} cm2")
print(f"Area ratio A_f/A_c: {a_free/a_crystal:.4f}")
print(f"Uniform growth rate v*: {v_star:.3e} cm/s")
print(f"Uniform growth rate v*: {v_star*to_mm_min:.3f} mm/min")
print(f"Loss number g at v*: {loss_number(v_star):.3f}")
print(f"Pull speed / growth rate: {pull_factor:.4f}")
print(f"Pull speed at v*: {v_pull*to_mm_min:.3f} mm/min")
print(f"End of body, frozen fraction: {f_end:.2f}")
print(f"Body length: {length:.1f} cm")
print(f"Growth time at v*: {length/v_star/const.hour:.1f} h")
print(f"Seed-end Sb concentration: {target:.1e} cm^-3")
print(f"Silicon atom density used: {atom_density:.3e} cm^-3")
print(f"Initial melt Sb/Si atom ratio: {melt_ratio:.3e}")
print(f"Sb in initial melt (perfect mixing): {sb_charge:.1f} g")
print(f"Sb in crystal at end: {sb_crystal:.2f} g")
print(f"Sb evaporated at end: {sb_gas:.1f} g")
print(f"Sb left in melt at end: {sb_melt:.1f} g")
for factor in (0.5, 0.9, 1.0, 1.1, 2.0):
    v = factor * v_star
    exponent = k_sb + loss_number(v) - 1
    print(f"v/v*={factor:.1f}: v={v*to_mm_min:.3f} mm/min, "
          f"exponent={exponent:+.4f}, tail/seed={profile(f_end, v):.3f}")
print(f"No evaporation: exponent={k_sb-1:.3f}, "
      f"tail/seed={(1-f_end)**(k_sb-1):.3f}")
for factor in (0.5, 2.0):
    ratio = profile(f_end, v_star, h=factor * h_sb)
    print(f"h times {factor:.1f} at unchanged v: tail/seed={ratio:.3f}")
print(f"Melt diffusivity: {diff_melt:.1e} cm2/s; layer: {layer:.2f} cm")
print(f"Interface layer: k_eff={k_effective(v_layer):.4f}")
print(f"Uniform rate with interface layer: {v_layer*to_mm_min:.3f} mm/min")
print(f"Second root, fixed-film model only: {v_upper*to_mm_min:.1f} mm/min")
print(f"Surface film lowers h by: {100*(1-h_film/h_sb):.2f} %")
print(f"Dish radius of crucible bottom: {dish_radius:.0f} cm")
print(f"Melt level enters dish at frozen fraction: {f_dish:.3f}")
print(f"Dish, v*, f={f_late:.2f}: local/seed doping={dish_ratio:.3f}")
print(f"Sb lost in {idle_hours:.0f} h before body: {100*(1-idle_left):.1f} %")
print(f"Si vapour estimate inputs: {p_si_pa:.2f} Pa, {temp_k:.0f} K")
print(f"Si evaporation / freezing rate: {100*si_share:.2f} %")
print("finished without a failed check")
```

It prints:

```
Melt charge: 60 kg
Crucible and crystal diameters: 45, 20 cm
Melt and solid densities: 2.56, 2.30 g/cm3
Segregation coefficient k: 0.023
Evaporation coefficient h: 2.0e-04 cm/s
Crystal area: 314.2 cm2
Free melt area: 1276.3 cm2
Area ratio A_f/A_c: 4.0625
Uniform growth rate v*: 9.256e-04 cm/s
Uniform growth rate v*: 0.555 mm/min
Loss number g at v*: 0.977
Pull speed / growth rate: 0.8225
Pull speed at v*: 0.457 mm/min
End of body, frozen fraction: 0.75
Body length: 62.3 cm
Growth time at v*: 18.7 h
Seed-end Sb concentration: 1.0e+18 cm^-3
Silicon atom density used: 4.932e+22 cm^-3
Initial melt Sb/Si atom ratio: 8.816e-04
Sb in initial melt (perfect mixing): 229.3 g
Sb in crystal at end: 3.96 g
Sb evaporated at end: 168.0 g
Sb left in melt at end: 57.3 g
v/v*=0.5: v=0.278 mm/min, exponent=+0.9770, tail/seed=0.258
v/v*=0.9: v=0.500 mm/min, exponent=+0.1086, tail/seed=0.860
v/v*=1.0: v=0.555 mm/min, exponent=+0.0000, tail/seed=1.000
v/v*=1.1: v=0.611 mm/min, exponent=-0.0888, tail/seed=1.131
v/v*=2.0: v=1.111 mm/min, exponent=-0.4885, tail/seed=1.968
No evaporation: exponent=-0.977, tail/seed=3.874
h times 0.5 at unchanged v: tail/seed=1.968
h times 2.0 at unchanged v: tail/seed=0.258
Melt diffusivity: 1.5e-04 cm2/s; layer: 0.02 cm
Interface layer: k_eff=0.0256
Uniform rate with interface layer: 0.557 mm/min
Second root, fixed-film model only: 40.3 mm/min
Surface film lowers h by: 2.60 %
Dish radius of crucible bottom: 45 cm
Melt level enters dish at frozen fraction: 0.791
Dish, v*, f=0.90: local/seed doping=1.152
Sb lost in 2 h before body: 9.3 %
Si vapour estimate inputs: 0.05 Pa, 1687 K
Si evaporation / freezing rate: 0.54 %
finished without a failed check
```
